# The transport energy of an exponential tail with Miller-Abrahams hopping: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Transport energy of an exponential tail with Miller-Abrahams hopping.
Result under test: for any start energy below Et, the upward hopping rate
    nu0*exp(-2 r(E)/a - (E - start)/kT)
is largest at Et = -3 E0 ln q,  q = (3 E0 a / 2kT) (4 pi N/3)^(1/3),  if q > 1.
Symbols: E0 tail width (meV), N density of tail states (nm^-3), a localization
length (nm), E energy from the mobility edge at 0 (meV), r(E) radius of the
sphere holding on average one state at or below E, nu0 attempt rate (1/s).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import ndtr

K_MEV = constants.k / constants.e * 1e3      # Boltzmann constant, meV/K
E0, N, A, NU0, T = 40.0, 0.1, 1.0, 1e12, 100.0
KT = K_MEV * T
PER_CM3 = 1e21                               # nm^-3 to cm^-3


def tail_dos(energy):
    return N / E0 * np.exp(energy / E0)


def count_all(energy):
    """States at or below energy, by quadrature of the density of states."""
    return quad(tail_dos, energy - 40 * E0, energy, epsabs=0, epsrel=1e-11)[0]


def count_above(floor):
    """Counting function that leaves out the states below floor."""
    return lambda energy: quad(tail_dos, floor, energy, epsabs=0, epsrel=1e-11)[0]


def log_rate(energy, start, temp, count=count_all, per_sphere=1.0, lam=None):
    """ln(rate/nu0); Miller-Abrahams, or Marcus if lam is given."""
    radius = (4 * np.pi * count(energy) / (3 * per_sphere)) ** (-1 / 3)
    kt = K_MEV * temp
    if lam is None:
        activation = max(0.0, energy - start) / kt
    else:
        activation = (lam + energy - start) ** 2 / (4 * lam * kt)
    return -2 * radius / A - activation


def best_upward(start, temp=T, **kw):
    """Energy and log rate of the best upward target, found numerically."""
    res = minimize_scalar(lambda e: -log_rate(e, start, temp, **kw),
                          bounds=(start, 0.0), method="bounded",
                          options={"xatol": 1e-7, "maxiter": 200})
    return res.x, -res.fun


def q_formula(temp):
    return 1.5 * E0 * A / (K_MEV * temp) * (4 * np.pi * N / 3) ** (1 / 3)


def et_formula(temp):
    return -3 * E0 * np.log(q_formula(temp))


ET = et_formula(T)
HOP = 1.5 * E0 * A / KT
print(f"tail width E0 = {E0:.0f} meV, a = {A:.1f} nm, nu0 = {NU0:.0e} 1/s")
print(f"tail states N = {N*PER_CM3:.1e} cm^-3")
print(f"T = {T:.0f} K, kT = {KT:.3f} meV, q = {q_formula(T):.3f}")
print(f"transport energy, formula = {ET:.2f} meV")

# Numerical maximum for different starts
for start in (-300.0, -400.0, -500.0):
    e_best, f_best = best_upward(start)
    assert abs(e_best - ET) < 0.02
    assert abs(f_best + (ET + 3 * E0 - start) / KT) < 1e-6
    print(f"start {start:.0f} meV: best target {e_best:.2f} meV, "
          f"rate {NU0*np.exp(f_best):.2e} 1/s")
radius_num = (4 * np.pi * count_all(best_upward(-400.0)[0]) / 3) ** (-1 / 3)
assert abs(radius_num / HOP - 1) < 1e-3
print(f"hop length at the optimum = {radius_num:.2f} nm")
print(f"states below Et = {count_all(ET)*PER_CM3:.2e} cm^-3")

# Curvature of the log rate at the maximum
h = 2.0
curv = (log_rate(ET + h, -400.0, T) - 2 * log_rate(ET, -400.0, T)
        + log_rate(ET - h, -400.0, T)) / h**2
assert abs(-curv * 3 * E0 * KT - 1) < 1e-3
print(f"width of the maximum = {(-curv)**-0.5:.1f} meV")

# Global search, downward targets included
grid = np.arange(-800.0, 0.1, 5.0)


def grid_best(start, temp):
    return grid[np.argmax([log_rate(e, start, temp) for e in grid])]


assert abs(grid_best(-400.0, T) - ET) <= 5.0
assert grid_best(-100.0, T) == -100.0        # start above Et: no upward gain
assert q_formula(600.0) < 1 and abs(grid_best(-400.0, 600.0)) < 1e-9
up_down = best_upward(-300.0)[1] - log_rate(-300.0, -300.0, T)
y = (ET + 300.0) / (3 * E0)
assert abs(up_down - 3 * E0 / KT * (np.exp(y) - 1 - y)) < 1e-5
print(f"start -300 meV: best up rate / down rate = {np.exp(up_down):.3g}")
t_edge = q_formula(1.0)
print(f"q = 1 at T = {t_edge:.0f} K")

# Independence of the start does not need an exponential tail
gauss = [best_upward(s, count=lambda e: N * ndtr(e / 60.0))[0]
         for s in (-300.0, -400.0)]
assert abs(gauss[0] - gauss[1]) < 0.02
print(f"Gaussian tail, 60 meV: optimum = {gauss[0]:.1f} and {gauss[1]:.1f} meV")

# Edge release vs typical hop, equal prefactors; random sites can be faster
t_cross = brentq(lambda t: best_upward(-400.0, t)[1] + 400.0 / (K_MEV * t),
                 100.0, 300.0)
assert abs(t_cross / (q_formula(1.0) / np.e) - 1) < 1e-4
print(f"typical hop and edge release equal at T = {t_cross:.1f} K")
for temp in (60.0, 100.0, 150.0, 200.0, 300.0):
    e_best, f_best = best_upward(-400.0, temp)
    assert abs(e_best - et_formula(temp)) < 0.02
    edge_ratio = np.exp(-400.0 / (K_MEV * temp) - f_best)
    print(f"T {temp:.0f} K: Et {e_best:.1f} meV, Et+3E0 {e_best+3*E0:.1f} meV, "
          f"edge/hop {edge_ratio:.2e}")

# Leaving out the states below the start
shift = best_upward(-450.0, count=count_above(-450.0))[0] - ET
law = 4 * E0 * np.exp((-450.0 - ET) / E0)
assert abs(shift / law - 1) < 0.03
print(f"deeper states excluded, start -450 meV: shift {shift:.3f} meV, "
      f"law {law:.3f} meV")
shift300 = best_upward(-300.0, count=count_above(-300.0))[0] - ET
print(f"same, start -300 meV: shift {shift300:.1f} meV")

# Filled states (sharp filling up to a Fermi level)
for density in (1e16, 1e17):
    fermi = E0 * np.log(density / (N * PER_CM3))
    assert abs(count_all(fermi) * PER_CM3 / density - 1) < 1e-6
    moved = best_upward(fermi, count=count_above(fermi))[0] - ET
    print(f"filled {density:.0e} cm^-3: Fermi level {fermi:.0f} meV, "
          f"shift {moved:.1f} meV")

# More than one state per sphere: percolation (about 2.7), film surface (2)
for label, b in (("percolation, B = 2.7", 2.7), ("film surface, B = 2", 2.0)):
    moved = best_upward(-500.0, per_sphere=b)[0] - ET
    assert abs(moved + E0 * np.log(b)) < 0.03
    print(f"{label}: shift {moved:.1f} meV")

# Electric field along the channel: 1 V over 10 micrometres
field = 1.0 / 10e3                            # V/nm
print(f"field {field*10:.4f} MV/cm: energy per hop {field*HOP*1e3:.2f} meV")
print(f"energy per hop equals kT at {KT*1e-3/HOP*10:.4f} MV/cm")

# Marcus rates: the optimum follows the start energy
LAM = 400.0
marcus = {s: best_upward(s, lam=LAM)[0] for s in (-300.0, -395.0, -400.0, -405.0)}
slope = (marcus[-395.0] - marcus[-405.0]) / 10.0
slope_law = 3 * E0 / (3 * E0 + LAM + marcus[-400.0] + 400.0)
assert abs(slope / slope_law - 1) < 0.01
print(f"Marcus, lambda {LAM:.0f} meV: optimum {marcus[-300.0]:.1f} meV "
      f"from -300 meV")
print(f"Marcus: optimum {marcus[-400.0]:.1f} meV from -400 meV")
print(f"Marcus slope at -400 meV: {slope:.4f}, formula {slope_law:.4f}")

# Random sites: fastest hop of all, downward hops included
rng = np.random.default_rng(12)
TRIALS, R_MAX = 4000, 30.0
starts = (-300.0, -600.0, -700.0)
targets = np.empty((TRIALS, len(starts)))
faster = np.empty(TRIALS)
mean_sites = N * 4 * np.pi * R_MAX**3 / 3
for trial in range(TRIALS):
    n_sites = rng.poisson(mean_sites)
    site_e = -E0 * rng.exponential(size=n_sites)
    tunnel = 2 * R_MAX * np.cbrt(rng.random(n_sites)) / A
    for j, start in enumerate(starts):
        action = tunnel + np.maximum(0.0, site_e - start) / KT
        targets[trial, j] = site_e[np.argmin(action)]
    # action now belongs to the deepest start
    faster[trial] = np.sum(action < (ET + 3 * E0 - starts[-1]) / KT)
mean_law = ET + E0 * (np.log(4.5) - np.euler_gamma - 3)
std_law = E0 * np.sqrt(3 + np.pi**2 / 6)
for j in (1, 2):
    assert abs(targets[:, j].mean() - mean_law) < 4 * std_law / np.sqrt(TRIALS)
    assert abs(targets[:, j].std() / std_law - 1) < 0.06
same600 = np.mean(targets[:, 1] == targets[:, 2])
same300 = np.mean(targets[:, 0] == targets[:, 2])
assert same600 > 0.98 and same300 < same600
count_law = 2 / 9 * np.exp(3)
assert abs(faster.mean() - count_law) < 4 * np.sqrt(count_law / TRIALS) + 0.01
print(f"random sites: {TRIALS} samples, radius {R_MAX:.0f} nm")
for j, start in enumerate(starts):
    print(f"start {start:.0f} meV: mean fastest target "
          f"{targets[:, j].mean():.1f} meV, spread {targets[:, j].std():.1f} meV")
print(f"deep-start formula: mean {mean_law:.1f} meV, spread {std_law:.1f} meV")
print(f"same target from -600 and -700 meV: {100*same600:.1f} %")
print(f"same target from -300 and -700 meV: {100*same300:.1f} %")
print(f"sites faster than the estimate: {faster.mean():.2f}, "
      f"formula {count_law:.2f}")
print("no test failed")
```

It fails:

```
tail width E0 = 40 meV, a = 1.0 nm, nu0 = 1e+12 1/s
tail states N = 1.0e+20 cm^-3
T = 100 K, kT = 8.617 meV, q = 5.210
transport energy, formula = -198.06 meV
start -300 meV: best target -198.06 meV, rate 6.53e+00 1/s
start -400 meV: best target -198.06 meV, rate 5.96e-05 1/s
start -500 meV: best target -198.06 meV, rate 5.44e-10 1/s
hop length at the optimum = 6.96 nm
states below Et = 7.07e+17 cm^-3
width of the maximum = 32.2 meV
start -300 meV: best up rate / down rate = 906
q = 1 at T = 521 K
Gaussian tail, 60 meV: optimum = -116.4 and -116.4 meV
typical hop and edge release equal at T = 191.7 K
T 60 K: Et -259.4 meV, Et+3E0 -139.4 meV, edge/hop 1.97e-12
T 100 K: Et -198.1 meV, Et+3E0 -78.1 meV, edge/hop 1.16e-04
T 150 K: Et -149.4 meV, Et+3E0 -29.4 meV, edge/hop 1.03e-01
T 200 K: Et -114.9 meV, Et+3E0 5.1 meV, edge/hop 1.35e+00
T 300 K: Et -66.2 meV, Et+3E0 53.8 meV, edge/hop 8.00e+00
deeper states excluded, start -450 meV: shift 0.292 meV, law 0.294 meV
same, start -300 meV: shift 10.0 meV
filled 1e+16 cm^-3: Fermi level -368 meV, shift 2.2 meV
filled 1e+17 cm^-3: Fermi level -276 meV, shift 16.0 meV
Traceback (most recent call last):
  File "check.py", line 145, in <module>
    assert abs(moved + E0 * np.log(b)) < 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The sign of one shift was wrong in the derivation. Requiring B states in the sphere multiplies every hop distance by B^(1/3), so the carrier must aim higher, where states are denser, and the optimum moves by +E0 ln B, not −E0 ln B. The assertion for percolation and the film surface now tests the upward shift with its tolerance unchanged. No other test or parameter is changed; the tests after the failed line had not yet been run.

The change:

```diff
@@ -140,9 +140,10 @@
           f"shift {moved:.1f} meV")
 
-# More than one state per sphere: percolation (about 2.7), film surface (2)
+# More than one state per sphere lengthens each hop and raises the optimum:
+# percolation (about 2.7), film surface with half the neighbours (2)
 for label, b in (("percolation, B = 2.7", 2.7), ("film surface, B = 2", 2.0)):
     moved = best_upward(-500.0, per_sphere=b)[0] - ET
-    assert abs(moved + E0 * np.log(b)) < 0.03
-    print(f"{label}: shift {moved:.1f} meV")
+    assert abs(moved - E0 * np.log(b)) < 0.03
+    print(f"{label}: shift {moved:+.1f} meV")
 
 # Electric field along the channel: 1 V over 10 micrometres
```

After the repair:

```
tail width E0 = 40 meV, a = 1.0 nm, nu0 = 1e+12 1/s
tail states N = 1.0e+20 cm^-3
T = 100 K, kT = 8.617 meV, q = 5.210
transport energy, formula = -198.06 meV
start -300 meV: best target -198.06 meV, rate 6.53e+00 1/s
start -400 meV: best target -198.06 meV, rate 5.96e-05 1/s
start -500 meV: best target -198.06 meV, rate 5.44e-10 1/s
hop length at the optimum = 6.96 nm
states below Et = 7.07e+17 cm^-3
width of the maximum = 32.2 meV
start -300 meV: best up rate / down rate = 906
q = 1 at T = 521 K
Gaussian tail, 60 meV: optimum = -116.4 and -116.4 meV
typical hop and edge release equal at T = 191.7 K
T 60 K: Et -259.4 meV, Et+3E0 -139.4 meV, edge/hop 1.97e-12
T 100 K: Et -198.1 meV, Et+3E0 -78.1 meV, edge/hop 1.16e-04
T 150 K: Et -149.4 meV, Et+3E0 -29.4 meV, edge/hop 1.03e-01
T 200 K: Et -114.9 meV, Et+3E0 5.1 meV, edge/hop 1.35e+00
T 300 K: Et -66.2 meV, Et+3E0 53.8 meV, edge/hop 8.00e+00
deeper states excluded, start -450 meV: shift 0.292 meV, law 0.294 meV
same, start -300 meV: shift 10.0 meV
filled 1e+16 cm^-3: Fermi level -368 meV, shift 2.2 meV
filled 1e+17 cm^-3: Fermi level -276 meV, shift 16.0 meV
percolation, B = 2.7: shift +39.7 meV
film surface, B = 2: shift +27.7 meV
field 0.0010 MV/cm: energy per hop 0.70 meV
energy per hop equals kT at 0.0124 MV/cm
Marcus, lambda 400 meV: optimum -152.5 meV from -300 meV
Marcus: optimum -169.5 meV from -400 meV
Marcus slope at -400 meV: 0.1599, formula 0.1599
random sites: 4000 samples, radius 30 nm
start -300 meV: mean fastest target -249.8 meV, spread 62.2 meV
start -600 meV: mean fastest target -279.4 meV, spread 84.8 meV
start -700 meV: mean fastest target -279.4 meV, spread 84.8 meV
deep-start formula: mean -281.0 meV, spread 86.2 meV
same target from -600 and -700 meV: 100.0 %
same target from -300 and -700 meV: 82.5 %
sites faster than the estimate: 4.46, formula 4.46
no test failed
```
